# The Thomas–Reiche–Kuhn sum rule with nonlocal core potentials: test program

```python
# Modified Thomas-Reiche-Kuhn sum, Rydberg units (hbar = 2m = 1, e^2 = 2, bohr).
# H = -Laplacian + V_loc(r) + V_NL,  f_n = (E_n - E_0)|<n|z|0>|^2.  Under test:
#   S = sum_n f_n = 1 + (1/2)<0|[z,[V_NL,z]]|0> = 1 - (1/2)<(z-z')^2 V_NL(r,r')>
# Semilocal V_NL = sum_l U_l(r) P_l, state u(r)/r Y_lm, c2(l,m)=|<l+1,m|cos|l,m>|^2:
#   S = 1 + c2(l,m)<r^2(U_{l+1}-U_l)> + c2(l-1,m)<r^2(U_{l-1}-U_l)>
# Example: Na and Li with Burkatzki-Filippi-Dolg (BFD) potentials. KB = Kleinman-
# Bylander separable form; AE = all-electron frozen-core Hartree-Fock of the cation.
import numpy as np, sympy as sp
from scipy.linalg import eigh
from scipy.interpolate import BSpline
from scipy.special import lpmv, eval_legendre, spherical_jn
from scipy.constants import physical_constants
from pyscf import gto, scf
RY_EV = physical_constants['Rydberg constant times hc in eV'][0]

# kinetic double commutator acting on a generic function
x, y, z = sp.symbols('x y z'); g = sp.Function('g')(x, y, z)
T = lambda q: -(sp.diff(q, x, 2) + sp.diff(q, y, 2) + sp.diff(q, z, 2))
Tz = lambda q: T(z*q) - z*T(q)
assert sp.simplify(Tz(g) + 2*sp.diff(g, z)) == 0
assert sp.simplify(z*Tz(g) - Tz(z*g) - 2*g) == 0

# closure and kernel form for a random complex Hermitian matrix, excited state
rng = np.random.default_rng(1)
A = rng.normal(size=(9, 9)) + 1j*rng.normal(size=(9, 9)); A = A + A.conj().T
zd = rng.normal(size=9); e, v = eigh(A); p0 = v[:, 3]
lhs = np.sum((e - e[3])*abs(v.conj().T @ (zd*p0))**2)
assert abs(lhs + 0.5*(p0.conj() @ ((zd[:, None] - zd[None, :])**2*A) @ p0)) < 1e-10

# angular factors by quadrature
c, wc = np.polynomial.legendre.leggauss(14)
def c2_quad(l, m):
    if l < m: return 0.0
    a, b = lpmv(m, l, c), lpmv(m, l+1, c)
    return (wc @ (a*c*b))**2/((wc @ a**2)*(wc @ b**2))
c2 = lambda l, m: ((l+1)**2 - m*m)/((2*l+1)*(2*l+3)) if l >= m else 0.0
for l in range(4):
    for m in range(l+1): assert abs(c2_quad(l, m) - c2(l, m)) < 1e-12
phi = 2*np.pi*np.arange(16)/16; s = np.sqrt(1 - c*c); fac = []
cg = (c[:, None]*c[None, :])[..., None] + (s[:, None]*s[None, :])[..., None]*np.cos(phi)
for l in range(4):
    ker = (2*l+1)/(4*np.pi)*eval_legendre(l, cg).mean(axis=2)*2*np.pi
    fac.append(-0.5*2*np.pi/(4*np.pi)*(wc @ ((c[:, None] - c[None, :])**2*ker) @ wc))
assert np.allclose(fac, [-1/3, 1/3, 0, 0], atol=1e-12)
print("kernel angular factors l=0..3: %.6f %.6f %.6f %.6f" % tuple(np.round(fac, 9) + 0.0))

# radial B-spline basis with u(0) = u(R) = 0
R, NI, K = 120.0, 120, 7
br = R*np.expm1(4*np.arange(NI+1)/NI)/np.expm1(4.0); br[-1] = R
gx, gw = np.polynomial.legendre.leggauss(12); hw = np.diff(br)[:, None]/2
r = (br[:-1, None] + hw*(gx+1)).ravel(); w = (hw*gw).ravel()
t = np.r_[[0.0]*K, br, [R]*K]; spl = BSpline(t, np.eye(len(t)-K-1), K)
B, dB = spl(r)[:, 1:-1], spl(r, nu=1)[:, 1:-1]
Sov = B.T @ (w[:, None]*B); Tk = dB.T @ (w[:, None]*dB)
def solve(l, W, extra=0.0):
    E, C = eigh(Tk + B.T @ ((w*(W + l*(l+1)/r**2))[:, None]*B) + extra, Sov)
    return E, B @ C, dB @ C
radial = lambda u0, E0, E, u: (E - E0)*(u.T @ (w*r*u0))**2
print("B-splines: degree %d, %d functions, box %.0f bohr" % (K, B.shape[1], R))

Es, us, _ = solve(0, -2/r); Ep, up, _ = solve(1, -2/r)
fH = radial(us[:, 0], Es[0], Ep, up)/3; aH = 4*np.sum(fH/(Ep - Es[0])**2)
assert abs(fH[0] - 2**13/3**9) < 1e-8 and abs(fH.sum() - 1) < 1e-7 and abs(aH - 4.5) < 1e-7
print("H: f(1s-2p) = %.6f, S = %.8f, alpha = %.6f bohr^3" % (fH[0], fH.sum(), aH))

def gauss_mol(sym, a_s, a_p, **kw):
    bas = [[0, [a, 1.0]] for a in a_s] + [[1, [a, 1.0]] for a in a_p]
    mol = gto.M(atom=sym + ' 0 0 0', basis={sym: bas}, verbose=0, **kw)
    loc = mol.ao_loc_nr()
    i0 = np.array([loc[i] for i in range(mol.nbas) if mol.bas_angular(i) == 0])
    i1 = np.array([loc[i] for i in range(mol.nbas) if mol.bas_angular(i) == 1])
    return mol, i0, [i1, i1 + 1, i1 + 2]
blk = lambda M, a, b: M[np.ix_(a, b)]
def gauss_f(mol, H, i0, iz, ns):      # H in hartree; returns Ry energy and f values
    S = mol.intor('int1e_ovlp'); Z = blk(mol.intor('int1e_r')[2], iz, i0)
    e0, c0 = eigh(blk(H, i0, i0), blk(S, i0, i0)); e1, c1 = eigh(blk(H, iz, iz), blk(S, iz, iz))
    return 2*e0[ns], 2*(e1 - e0[ns])*(c1.T @ Z @ c0[:, ns])**2, c0[:, ns], S, Z

def all_electron(sym, ns, npc):       # ns core s shells, npc core p shells
    mol, i0, ip = gauss_mol(sym, 0.003*2.0**np.arange(25), 0.003*2.0**np.arange(21), charge=1)
    S = mol.intor('int1e_ovlp'); h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    eri = mol.intor('int2e', aosym='s8'); ev, vv = eigh(S); X = vv/np.sqrt(ev)
    F, Fs, errs = h, [], []
    for it in range(80):
        dm = np.zeros_like(S)
        for idx, no in [(i0, ns)] + [(i, npc) for i in ip]:
            co = eigh(blk(F, idx, idx), blk(S, idx, idx))[1][:, :no]
            dm[np.ix_(idx, idx)] = 2*co @ co.T
        vj, vk = scf.hf.dot_eri_dm(eri, dm, hermi=1); F = h + vj - 0.5*vk
        err = X.T @ (F @ dm @ S - S @ dm @ F) @ X
        if abs(err).max() < 1e-5: break
        Fs = (Fs + [F])[-8:]; errs = (errs + [err.ravel()])[-8:]; n = len(Fs)
        G = np.array(errs) @ np.array(errs).T
        M = np.ones((n+1, n+1)); M[:n, :n] = G/G.diagonal().max(); M[n, n] = 0
        co = np.linalg.lstsq(M, np.r_[np.zeros(n), 1.0], rcond=1e-14)[0][:n]
        F = sum(a*b for a, b in zip(co, Fs))
    assert abs(err).max() < 1e-5
    iz = ip[2]; E0, f, c0, S, Z = gauss_f(mol, F, i0, iz, ns)
    zc = np.linalg.solve(blk(S, iz, iz), Z @ c0)                                # z psi
    r2c = np.linalg.solve(blk(S, i0, i0), blk(mol.intor('int1e_r2'), i0, i0) @ c0)  # r^2 psi
    Vx = -vk                          # exchange operator in Ry
    dx = zc @ blk(Vx, iz, iz) @ zc - r2c @ blk(Vx, i0, i0) @ c0/3
    assert abs(f.sum() - 1 - dx) < 5e-4          # Gaussian basis incompleteness
    assert np.all(f[:npc] < 0)
    return E0, f, dx

for sym, n0, ns, npc in [('Na', 3, 2, 1), ('Li', 2, 1, 0)]:
    al = 0.003*1.8**np.arange(16)
    mol, i0, ip = gauss_mol(sym, al, al, ecp={sym: 'bfd-pp'}, spin=1)
    assert mol.nelectron == 1
    U = {l: np.zeros_like(r) for l in range(-1, 4)}
    print("%s BFD terms c r^p exp(-a r^2), c in Ry/bohr^p, a in 1/bohr^2; V_loc adds -2/r" % sym)
    for l, by_power in mol._ecp[sym][1]:
        for n, rows in enumerate(by_power):
            for row in rows:
                U[l] = U[l] + 2*row[1]*r**(n-2)*np.exp(-row[0]*r*r)
                print("  %s p=%2d c=%.6f a=%.6f" % ('loc' if l < 0 else 'l=%d' % l, n-2, 2*row[1], row[0]))
    Vloc = -2/r + U[-1]
    ch = {l: solve(l, Vloc + U[l]) for l in range(3)}
    E0, u0, du0 = ch[0][0][0], ch[0][1][:, 0], ch[0][2][:, 0]; Ep, up, _ = ch[1]
    f = radial(u0, E0, Ep, up)/3
    m0, m1 = w @ (r*r*u0*u0*U[0]), w @ (r*r*u0*u0*U[1]); Sf = 1 + (m1 - m0)/3
    assert abs(f.sum() - Sf) < 1e-7 and abs(Sf - 1) > 1e-4
    print("%s E(%ds) = %.6f Ry = %.4f eV, E(%dp) = %.6f Ry" % (sym, n0, E0, E0*RY_EV, n0, Ep[0]))
    print("%s gap = %.6f Ry = %.4f eV" % (sym, Ep[0] - E0, (Ep[0] - E0)*RY_EV))
    print("%s f to %dp,%dp,%dp = %.6f %.6f %.6f, rest = %.6f" % (sym, n0, n0+1, n0+2, *f[:3], f[3:].sum()))
    print("%s <r^2 U_0> = %.6f, <r^2 U_1> = %.6f Ry bohr^2" % (sym, m0, m1))
    print("%s S(states) = %.8f, S(formula) = %.8f, S-1 = %.6f" % (sym, f.sum(), Sf, Sf - 1))
    Hg = mol.intor('int1e_kin') + mol.intor('int1e_nuc') + mol.intor_symmetric('ECPscalar')
    Eg, fg = gauss_f(mol, Hg, i0, ip[2], 0)[:2]
    assert abs(Eg - E0) < 2e-5 and abs(fg.sum() - Sf) < 2e-4   # Gaussian basis limit
    print("%s Gaussian ECP integrals: E = %.6f Ry, S = %.6f" % (sym, Eg, fg.sum()))
    a0, a1 = solve(0, Vloc), solve(1, Vloc)
    Sl = radial(a0[1][:, 0], a0[0][0], a1[0], a1[1]).sum()/3
    assert abs(Sl - 1) < 1e-7
    print("%s local channel alone: S = %.8f" % (sym, Sl))
    ENL = lambda k: sum((2*l+1)*(w @ (u0*u0*spherical_jn(l, k*r)**2*U[l])) for l in range(4))
    cur = lambda k: (ENL(k) - ENL(0.0))/k**2
    boost = (4*cur(0.01) - cur(0.02))/3
    assert abs(boost - (f.sum() - 1)) < 2e-7
    print("%s boost: k^2 coefficient of nonlocal energy = %.6f Ry bohr^2" % (sym, boost))
    if sym == 'Na':
        u1, dE = up[:, 0], Ep[0] - E0; D = w @ (u1*r*u0); sg = np.sign(D)
        vk_, vn = -2*(w @ (u1*(du0 - u0/r))), w @ (u1*r*(U[1] - U[0])*u0)
        assert abs(dE*D - vk_ - vn) < 1e-7 and abs(vn) > 1e-4
        print("Na <3p|r|3s> = %.6f bohr, gap*<r> = %.6f Ry bohr" % (sg*D, sg*dE*D))
        print("Na velocity parts: gradient %.6f, nonlocal %.6f Ry bohr" % (sg*vk_, sg*vn))
        print("Na f(3s-3p): gradient only %.6f, full velocity %.6f" % (vk_**2/3/dE, (vk_+vn)**2/3/dE))
        alpha = lambda om: 4*np.sum(f/((Ep - E0)**2 + om*om))
        assert abs(alpha(300.0)*300.0**2/4 - Sf) < 1e-4
        print("Na alpha(0) = %.3f bohr^3, w^2 alpha(iw)/4 at w=300 Ry: %.6f" % (alpha(0.0), alpha(300.0)*22500))
        Rs = {l: radial(u1, Ep[0], ch[l][0], ch[l][1]).sum() for l in (0, 2)}
        d = {l: w @ (r*r*u1*u1*(U[l] - U[1])) for l in (0, 2)}
        assert abs(Rs[2] - 5 - d[2]) < 1e-6 and abs(Rs[0] + 1 - d[0]) < 1e-6
        print("Na 3p: <r^2(U_0-U_1)> = %.6f, <r^2(U_2-U_1)> = %.6f Ry bohr^2" % (d[0], d[2]))
        print("Na 3p radial sums: to s %.6f, to d %.6f Ry bohr^2" % (Rs[0], Rs[2]))
        Sm = []
        for m in (0, 1):
            Sm.append(c2_quad(1, m)*Rs[2] + c2_quad(0, m)*Rs[0])
            assert abs(Sm[-1] - (1 + c2(1, m)*d[2] + c2(0, m)*d[0])) < 1e-6
        Sav = (Sm[0] + 2*Sm[1])/3
        assert abs(Sav - (1 + 2*d[2]/9 + d[0]/9)) < 1e-6
        print("Na 3p: S(m=0) = %.6f, S(|m|=1) = %.6f, average = %.6f" % (Sm[0], Sm[1], Sav))
        kb = {}
        for l, ur in ((0, u0), (1, u1)):
            be = B.T @ (w*U[l]*ur)
            kb[l] = solve(l, Vloc, np.outer(be, be)/(w @ (ur*U[l]*ur)))
        i_s = int(np.argmin(abs(kb[0][0] - E0))); i_p = int(np.argmin(abs(kb[1][0] - Ep[0])))
        fk = radial(kb[0][1][:, i_s], kb[0][0][i_s], kb[1][0], kb[1][1])/3
        num, den = w @ (r*u0*U[1]*u1), w @ (u1*U[1]*u1); Skb = 1 + (num**2/den - m0)/3
        assert abs(kb[0][0][i_s] - E0) < 1e-7 and abs(kb[1][0][i_p] - Ep[0]) < 1e-7
        assert abs(fk[i_p] - f[0]) < 1e-6 and abs(fk.sum() - Skb) < 1e-6
        assert np.all(U[1] >= 0) and fk.sum() < f.sum()
        print("Na KB: |<r u_s|U_1|u_p>| = %.6f Ry bohr, <u_p|U_1|u_p> = %.6f Ry" % (abs(num), den))
        print("Na KB: ratio term = %.6f Ry bohr^2, levels below 3s, 3p: %d, %d" % (num**2/den, i_s, i_p))
        print("Na KB: f(3s-3p) = %.6f, S(states) = %.7f, S(formula) = %.7f" % (fk[i_p], fk.sum(), Skb))
    Ea, fa, dx = all_electron(sym, ns, npc)
    assert abs(Ea/E0 - 1) < 0.02      # potential and AE HF describe the same level
    print("%s AE: E(%ds) = %.5f Ry, f to %dp = %.5f, f to core p = %.5f" % (sym, n0, Ea, n0, fa[npc], fa[:npc].sum()))
    print("%s AE: all p = %.5f, 1+exchange term = %.5f, empty p only = %.5f" % (sym, fa.sum(), 1 + dx, fa[npc:].sum()))
print("1 Ry = %.6f eV" % RY_EV)
print("all good")
```

It prints:

```
kernel angular factors l=0..3: -0.333333 0.333333 0.000000 0.000000
B-splines: degree 7, 125 functions, box 120 bohr
H: f(1s-2p) = 0.416197, S = 1.00000000, alpha = 4.500000 bohr^3
Na BFD terms c r^p exp(-a r^2), c in Ry/bohr^p, a in 1/bohr^2; V_loc adds -2/r
  loc p=-1 c=2.000000 a=5.358387
  loc p= 0 c=-4.155296 a=1.605077
  loc p= 1 c=10.716774 a=3.679190
  l=0 p= 0 c=21.392805 a=1.323894
  l=1 p= 0 c=20.224777 a=1.140520
Na E(3s) = -0.364288 Ry = -4.9564 eV, E(3p) = -0.218938 Ry
Na gap = 0.145350 Ry = 1.9776 eV
Na f to 3p,4p,5p = 0.991999 0.013621 0.002106, rest = 0.013313
Na <r^2 U_0> = 0.113367, <r^2 U_1> = 0.176485 Ry bohr^2
Na S(states) = 1.02103911, S(formula) = 1.02103911, S-1 = 0.021039
Na Gaussian ECP integrals: E = -0.364288 Ry, S = 1.021039
Na local channel alone: S = 1.00000000
Na boost: k^2 coefficient of nonlocal energy = 0.021039 Ry bohr^2
Na <3p|r|3s> = 4.524895 bohr, gap*<r> = 0.657694 Ry bohr
Na velocity parts: gradient 0.642145, nonlocal 0.015549 Ry bohr
Na f(3s-3p): gradient only 0.945648, full velocity 0.991999
Na alpha(0) = 188.787 bohr^3, w^2 alpha(iw)/4 at w=300 Ry: 1.021038
Na 3p: <r^2(U_0-U_1)> = -0.012541, <r^2(U_2-U_1)> = -0.030875 Ry bohr^2
Na 3p radial sums: to s -1.012541, to d 4.969125 Ry bohr^2
Na 3p: S(m=0) = 0.987586, S(|m|=1) = 0.993825, average = 0.991746
Na KB: |<r u_s|U_1|u_p>| = 0.045126 Ry bohr, <u_p|U_1|u_p> = 0.011644 Ry
Na KB: ratio term = 0.174888 Ry bohr^2, levels below 3s, 3p: 0, 0
Na KB: f(3s-3p) = 0.991999, S(states) = 1.0205070, S(formula) = 1.0205070
Na AE: E(3s) = -0.36360 Ry, f to 3p = 0.98814, f to core p = -0.05580
Na AE: all p = 0.99301, 1+exchange term = 0.99300, empty p only = 1.04881
Li BFD terms c r^p exp(-a r^2), c in Ry/bohr^p, a in 1/bohr^2; V_loc adds -2/r
  loc p=-1 c=2.000000 a=5.410406
  loc p= 0 c=-9.203039 a=2.070055
  loc p= 1 c=10.820812 a=2.705201
  l=0 p= 0 c=14.183443 a=1.343198
Li E(2s) = -0.392652 Ry = -5.3423 eV, E(2p) = -0.257296 Ry
Li gap = 0.135356 Ry = 1.8416 eV
Li f to 2p,3p,4p = 0.769975 0.003208 0.003390, rest = 0.180036
Li <r^2 U_0> = 0.130173, <r^2 U_1> = 0.000000 Ry bohr^2
Li S(states) = 0.95660902, S(formula) = 0.95660902, S-1 = -0.043391
Li Gaussian ECP integrals: E = -0.392652 Ry, S = 0.956609
Li local channel alone: S = 1.00000000
Li boost: k^2 coefficient of nonlocal energy = -0.043391 Ry bohr^2
Li AE: E(2s) = -0.39261 Ry, f to 2p = 0.76604, f to core p = 0.00000
Li AE: all p = 0.99830, 1+exchange term = 0.99830, empty p only = 0.99830
1 Ry = 13.605693 eV
all good
```
